# Why a Scissors Shift Keeps Masses That Naive k.p Changes: test program

```python
"""
Result under test: for the rigid scissors Hamiltonian
    Hs(k) = H(k) + D * Pc(k),   Pc(k) = projector on conduction states at k,
all band curvatures equal those of H(k).  A k.p sum gives this with
    <c|dHs|v>   = h_cv * (1 + D/E_cv)
    <c|d2Hs|c>  = hbar^2/m0 - 2 D sum_v |h_cv|^2 / E_cv^2   (plus sign for v)
with h = dH/dk (bare momentum times hbar/m0) and E_cv = E_c - E_v.
Bare h with the enlarged gap is instead exact for H(k) + D * Pc(k0),
a projector frozen at k0, and gives a heavier conduction electron.
Model: local pseudopotential, zinc blende, GaAs regime, no spin-orbit.
Units: eV, nm, 1/nm; inverse masses are given as m0/m.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

HB = const.hbar**2 / const.m_e / const.e * 1e18      # hbar^2/m0, eV nm^2
RY = const.value("Rydberg constant times hc in eV")
LATTICE = 0.565                                     # nm, rough GaAs value
UNIT_K = 2 * np.pi / LATTICE
NV = 4                                              # number of valence bands
C = NV                                              # index of conduction edge
GAP0, SHIFT = 0.50, 0.90                            # eV, chosen
STEP = 0.005                                        # 1/nm, derivative step
EX = np.array([1.0, 0.0, 0.0])

# Plane waves: integer triples all even or all odd, squared length <= 24
G = np.array([g for g in itertools.product(range(-5, 6), repeat=3)
              if len({x % 2 for x in g}) == 1 and sum(x * x for x in g) <= 24])
NG = len(G)
ONE = np.eye(NG)
# Rough typical form factors in Ry, keyed by squared length
SYM = {3: -0.23, 11: 0.06}
ANTI = {3: 0.07, 4: 0.05, 11: 0.01}


def potential(sym8):
    diff = G[:, None, :] - G[None, :, :]
    length2 = (diff**2).sum(axis=2)
    phase = np.pi / 4 * diff.sum(axis=2)
    v = np.zeros((NG, NG), complex)
    for key, value in {**SYM, 8: sym8}.items():
        v += np.where(length2 == key, value * np.cos(phase), 0)
    for key, value in ANTI.items():
        v += 1j * np.where(length2 == key, value * np.sin(phase), 0)
    return v * RY


def ham(k, v):
    q = k + UNIT_K * G
    return v + np.diag(HB / 2 * (q**2).sum(axis=1))


def direct_gap(k, v):
    e = np.linalg.eigvalsh(ham(k, v))
    return e[C] - e[C - 1]


def tune(gap):
    return brentq(lambda s: direct_gap(np.zeros(3), potential(s)) - gap,
                  -0.03, 0.04)


def conduction_projector(h, mu):
    """Projector from the matrix sign of h - mu (Newton), no eigenvectors."""
    x = h - mu * ONE
    for _ in range(25):
        x = (x + np.linalg.inv(x)) / 2
        x = (x + x.conj().T) / 2
    return (ONE + x) / 2


def derivatives(func, k):
    """First and second derivative along x, five-point formulas."""
    f = [func(k + j * STEP * EX) for j in range(-2, 3)]
    first = (f[0] - 8 * f[1] + 8 * f[3] - f[4]) / (12 * STEP)
    second = (-f[0] + 16 * f[1] - 30 * f[2] + 16 * f[3] - f[4]) / (12 * STEP**2)
    return first, second


def kp_inverse_mass(h, e, diagonal, n):
    others = np.arange(NG) != n
    total = np.sum(np.abs(h[others, n])**2 / (e[n] - e[others]))
    return (diagonal + 2 * total) / HB


def bare_elements(k, v):
    e, u = np.linalg.eigh(ham(k, v))
    qx = (k + UNIT_K * G)[:, 0]
    return e, u, u.conj().T @ (HB * qx[:, None] * u)


def dressed_elements(e, h):
    """Derived formulas for first and diagonal second derivatives of Hs."""
    hd = h.copy()
    ecv = e[NV:, None] - e[None, :NV]
    hd[NV:, :NV] *= 1 + SHIFT / ecv
    hd[:NV, NV:] *= (1 + SHIFT / ecv).T
    mix = np.abs(h[NV:, :NV])**2 / ecv**2
    diagonal = np.full(NG, HB)
    diagonal[NV:] -= 2 * SHIFT * mix.sum(axis=1)
    diagonal[:NV] += 2 * SHIFT * mix.sum(axis=0)
    return hd, diagonal


def close(a, b, tol=1e-4):
    """Relative for large values, absolute below one."""
    return np.max(np.abs(a - b) / np.maximum(1, np.abs(b))) < tol


sym8 = tune(GAP0)
V = potential(sym8)
GAMMA = np.zeros(3)
GENERAL = UNIT_K * np.array([0.30, 0.17, 0.08])
is_cond = np.arange(NG) >= NV

# Operator derivatives and masses at the band edge and at a general point
worst = {}
for name, k0 in (("Gamma", GAMMA), ("general", GENERAL)):
    e, u, h = bare_elements(k0, V)
    mu = (e[C] + e[C - 1]) / 2

    def scissors(k):
        hk = ham(k, V)
        return hk + SHIFT * conduction_projector(hk, mu)

    pc = conduction_projector(ham(k0, V), mu)
    assert np.max(np.abs(pc @ pc - pc)) < 1e-9
    assert abs(np.trace(pc).real - (NG - NV)) < 1e-8
    d1, d2 = derivatives(scissors, k0)
    d1 = u.conj().T @ d1 @ u
    d2 = np.real(np.diag(u.conj().T @ d2 @ u))
    hd, diagonal = dressed_elements(e, h)
    assert close(d1, hd)
    assert close(d2, diagonal)
    curv0 = derivatives(lambda k: np.linalg.eigvalsh(ham(k, V)), k0)[1] / HB
    curvs = derivatives(lambda k: np.linalg.eigvalsh(scissors(k)), k0)[1] / HB
    es = e + SHIFT * is_cond
    bands = range(6) if name == "general" else [C]
    full = np.array([kp_inverse_mass(hd, es, diagonal[n], n) for n in bands])
    assert close(full, curv0[list(bands)])
    top = 6 if name == "general" else 5
    assert close(curvs[:top], curv0[:top])
    worst[name] = np.max(np.abs(curvs[:top] - curv0[:top]))
    if name == "Gamma":
        edge = dict(e=e, u=u, h=h, hd=hd, es=es, diag=diagonal, pc=pc,
                    curv0=curv0, curvs=curvs, full=full[0])

e, h, es = edge["e"], edge["h"], edge["es"]
bare = kp_inverse_mass(h, e, HB, C)
naive = kp_inverse_mass(h, es, HB, C)
half = kp_inverse_mass(edge["hd"], es, HB, C)
assert close(bare, edge["curv0"][C])


def frozen(k):
    return ham(k, V) + SHIFT * edge["pc"]


curvf = derivatives(lambda k: np.linalg.eigvalsh(frozen(k)), GAMMA)[1] / HB
assert close(naive, curvf[C])
assert 0 < naive < bare < half

# Ledger: valence triplet, remote conduction states, second-derivative term
kane = 2 * np.sum(np.abs(h[:NV, C])**2) / HB
val_bare = kane / GAP0
val_naive = kane / (GAP0 + SHIFT)
val_half = kane * (GAP0 + SHIFT) / GAP0**2
second_term = (edge["diag"][C] - HB) / HB
remote = bare - 1 - val_bare
assert close(1 + val_naive + remote, curvf[C])      # lowest valence state drops out
assert close(1 + val_half + second_term + remote, edge["curvs"][C])

# Valence weight gained by the conduction state in the frozen basis
def valence_weight(k):
    uk = np.linalg.eigh(ham(k * EX, V))[1]
    return np.sum(np.abs(edge["u"][:, :NV].conj().T @ uk[:, C])**2)


small_k = 0.01
law = small_k**2 * np.sum(np.abs(h[:NV, C])**2 / (e[C] - e[:NV])**2)
assert abs(valence_weight(small_k) / law - 1) < 0.01

# Same enlarged gap, opened by a local potential
sym8_local = tune(GAP0 + SHIFT)
V2 = potential(sym8_local)
e2, u2, h2 = bare_elements(GAMMA, V2)
local = derivatives(lambda k: np.linalg.eigvalsh(ham(k, V2)), GAMMA)[1][C] / HB
assert close(kp_inverse_mass(h2, e2, HB, C), local)
kane2 = 2 * np.sum(np.abs(h2[:NV, C])**2) / HB
assert abs(np.log(local / naive)) < abs(np.log(local / bare))
assert abs(np.log(kane2 / kane)) < 0.5 * np.log((GAP0 + SHIFT) / GAP0)

# Group separation on a coarse zone mesh
mesh = [np.array(p) / 4 for p in itertools.product(range(5), repeat=3)
        if p[0] >= p[1] >= p[2] and sum(p) <= 6]
min_gap = min(direct_gap(UNIT_K * p, V) for p in mesh)
assert min_gap > 0.3


def offset(point):
    return np.linalg.eigvalsh(ham(UNIT_K * np.array(point), V))[C] - e[C]


# Doped example and neglected effects
density = 1e17                                      # cm^-3, chosen
kf = (3 * np.pi**2 * density * 1e-21)**(1 / 3)
TEMP = 300.0
KT = const.k * TEMP / const.e


def rise(builder):
    return (np.linalg.eigvalsh(builder(kf * EX))[C]
            - np.linalg.eigvalsh(builder(GAMMA))[C]) * 1e3


rise_s = rise(lambda k: ham(k, V))
rise_f = rise(frozen)
rise_l = rise(lambda k: ham(k, V2))
slope = derivatives(lambda k: np.linalg.eigvalsh(ham(k, V)), kf * EX)[0][C]
mass_kf = HB * kf / slope


def dos(inv_mass):
    return 2 * (KT / (2 * np.pi * HB * inv_mass))**1.5 * 1e21


SO = 0.34                                           # eV, rough GaAs splitting


def so_change(inv_mass, ep, gap):
    new = inv_mass - ep / 3 * (1 / gap - 1 / (gap + SO))
    return 100 * (inv_mass / new - 1)


coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
EPS_INF, EPS_0, PHONON = 11.0, 13.0, 0.036          # rough GaAs values
alpha = (coulomb * (1 / EPS_INF - 1 / EPS_0)
         * np.sqrt(1 / (bare * 2 * HB * PHONON)))
DGAP = 0.1                                          # eV, rough, 0 to 300 K
cold = 1 + kane / (GAP0 + SHIFT + DGAP) + remote

print(f"lattice constant (rough GaAs): {LATTICE:.3f} nm; plane waves: {NG}")
print("symmetric form factors (Ry), |G|^2=3,11:", SYM[3], SYM[11])
print("antisymmetric (Ry), |G|^2=3,4,11:", ANTI[3], ANTI[4], ANTI[11])
print(f"tuned symmetric form factor, |G|^2=8: {sym8:.5f} Ry")
print(f"hbar^2/m0: {HB:.5f} eV nm^2")
print(f"starting gap: {GAP0:.2f} eV; scissors shift: {SHIFT:.2f} eV")
print(f"enlarged gap: {GAP0 + SHIFT:.2f} eV")
print(f"smallest direct gap on coarse mesh: {min_gap:.3f} eV")
print(f"conduction L minus Gamma: {offset((.5, .5, .5)):.3f} eV")
print(f"conduction X minus Gamma: {offset((1, 0, 0)):.3f} eV")
print(f"momentum energy Ep = 2 sum|h|^2 m0/hbar^2: {kane:.3f} eV")
print("-- ledger of m0/m at the conduction edge (free term = 1)")
print(f"remote conduction states: {remote:.3f}")
print(f"valence sum, original gap: {val_bare:.3f}")
print(f"valence sum, bare momentum, enlarged gap: {val_naive:.3f}")
print(f"valence sum, dressed momentum, enlarged gap: {val_half:.3f}")
print(f"second-derivative term of scissors: {second_term:.3f}")
print(f"momentum dressing factor: {1 + SHIFT / GAP0:.3f}")
print("-- m0/m and electron mass m/m0")
for label, inv in (("original bands, curvature", edge["curv0"][C]),
                   ("scissors, curvature", edge["curvs"][C]),
                   ("scissors, complete k.p sum", edge["full"]),
                   ("naive k.p sum", naive),
                   ("frozen projector, curvature", curvf[C]),
                   ("dressed momentum only", half),
                   ("local potential, enlarged gap", local)):
    print(f"{label}: {inv:.3f}; {1 / inv:.5f}")
print(f"naive over scissors mass: {bare / naive:.3f}")
print(f"local model: form factor {sym8_local:.5f} Ry, Ep {kane2:.3f} eV")
print("-- hole masses along [100], m/m0: original, scissors, frozen")
for label, n in (("light hole", 1), ("heavy hole", 3)):
    print(f"{label}: {-1 / edge['curv0'][n]:.5f}, "
          f"{-1 / edge['curvs'][n]:.5f}, {-1 / curvf[n]:.5f}")
print(f"largest change of m0/m, 5 bands at Gamma: {worst['Gamma']:.1e}")
print(f"largest change of m0/m, 6 bands, general k: {worst['general']:.1e}")
print(f"-- doped example: {density:.0e} cm^-3, kF = {kf:.4f} 1/nm")
print(f"valence weight at kF in frozen basis: {100 * valence_weight(kf):.2f} %")
print(f"band rise to kF, scissors: {rise_s:.2f} meV")
print(f"band rise to kF, frozen projector: {rise_f:.2f} meV")
print(f"band rise to kF, local potential: {rise_l:.2f} meV")
print(f"Nc at {TEMP:.0f} K, scissors mass: {dos(bare):.3e} cm^-3")
print(f"Nc at {TEMP:.0f} K, naive mass: {dos(naive):.3e} cm^-3")
print("-- neglected effects (rough GaAs inputs)")
print(f"kT at {TEMP:.0f} K: {1e3 * KT:.2f} meV")
print(f"nonparabolic mass hbar k/v at kF: {mass_kf:.5f} m0, "
      f"{100 * (mass_kf * bare - 1):.1f} % up")
print(f"spin-orbit {SO} eV, scissors mass: {so_change(bare, kane, GAP0):.1f} %")
print(f"spin-orbit {SO} eV, naive mass: "
      f"{so_change(naive, kane, GAP0 + SHIFT):.1f} %")
print(f"polaron: eps {EPS_INF:.0f}, {EPS_0:.0f}; phonon {1e3 * PHONON:.0f} meV; "
      f"alpha {alpha:.4f}; mass +{100 * alpha / 6:.2f} %")
print(f"gap larger by {DGAP} eV when cold, naive mass: "
      f"{100 * (naive / cold - 1):.1f} %")
print("all assertions hold")
```

Output:

```
lattice constant (rough GaAs): 0.565 nm; plane waves: 137
symmetric form factors (Ry), |G|^2=3,11: -0.23 0.06
antisymmetric (Ry), |G|^2=3,4,11: 0.07 0.05 0.01
tuned symmetric form factor, |G|^2=8: -0.01084 Ry
hbar^2/m0: 0.07620 eV nm^2
starting gap: 0.50 eV; scissors shift: 0.90 eV
enlarged gap: 1.40 eV
smallest direct gap on coarse mesh: 0.500 eV
conduction L minus Gamma: 0.737 eV
conduction X minus Gamma: 1.179 eV
momentum energy Ep = 2 sum|h|^2 m0/hbar^2: 17.945 eV
-- ledger of m0/m at the conduction edge (free term = 1)
remote conduction states: -0.051
valence sum, original gap: 35.889
valence sum, bare momentum, enlarged gap: 12.818
valence sum, dressed momentum, enlarged gap: 100.490
second-derivative term of scissors: -64.600
momentum dressing factor: 2.800
-- m0/m and electron mass m/m0
original bands, curvature: 36.838; 0.02715
scissors, curvature: 36.838; 0.02715
scissors, complete k.p sum: 36.838; 0.02715
naive k.p sum: 13.766; 0.07264
frozen projector, curvature: 13.766; 0.07264
dressed momentum only: 101.438; 0.00986
local potential, enlarged gap: 13.978; 0.07154
naive over scissors mass: 2.676
local model: form factor 0.00943 Ry, Ep 18.236 eV
-- hole masses along [100], m/m0: original, scissors, frozen
light hole: 0.02752, 0.02752, 0.07624
heavy hole: 0.48606, 0.48606, 0.63926
largest change of m0/m, 5 bands at Gamma: 1.3e-07
largest change of m0/m, 6 bands, general k: 5.0e-07
-- doped example: 1e+17 cm^-3, kF = 0.1436 1/nm
valence weight at kF in frozen basis: 4.82 %
band rise to kF, scissors: 27.45 meV
band rise to kF, frozen projector: 10.74 meV
band rise to kF, local potential: 10.90 meV
Nc at 300 K, scissors mass: 1.122e+17 cm^-3
Nc at 300 K, naive mass: 4.913e+17 cm^-3
-- neglected effects (rough GaAs inputs)
kT at 300 K: 25.85 meV
nonparabolic mass hbar k/v at kF: 0.03009 m0, 10.8 % up
spin-orbit 0.34 eV, scissors mass: 15.1 %
spin-orbit 0.34 eV, naive mass: 6.5 %
polaron: eps 11, 13; phonon 36 meV; alpha 0.0448; mass +0.75 %
gap larger by 0.1 eV when cold, naive mass: 6.6 %
all assertions hold
```
